# Open-circuit pyroelectric field in a warmed aluminium nitride film

## Problem

An aluminium nitride (AlN) film is $d=1.0\ \mu\text{m}$ thick and has an area $A=1.0\ \text{mm}^2$. Its polar axis lies along the film normal. At 300 K there is no electric field inside it. The film is then warmed uniformly by $\Delta T=10$ K, while no charge reaches or leaves its faces. The pyroelectric coefficient has magnitude $|p|=7\ \mu\text{C}/(\text{m}^2\,\text{K})$ and the relative permittivity is $\varepsilon_r=9$. Both values belong to the film as mounted on its substrate.

(a) What field and what voltage appear?

(b) How does the field change if a 10 pF capacitor is connected to the electrodes, or if the film leaks with a resistivity of $10^{14}\ \Omega\,$cm?

(c) Suppose that 7 is instead the coefficient of a stress-free crystal, and that the film sits on silicon. How far does the answer move?

SI units suit the problem, since the coefficient is given in them. The $z$ axis points along the film normal, from the bottom face to the top face. The coefficient $p$ carries a sign relative to this axis.

## Solution

### (a) The ideal open circuit

A polar crystal has a polarization even when no field acts on it. Call this spontaneous part $P_s(T)$. In a weak field the lattice and the electrons add a part proportional to the field, so

$$P=P_s(T)+\varepsilon_0(\varepsilon_r-1)E .$$

The displacement is therefore

$$D=\varepsilon_0E+P=\varepsilon_0\varepsilon_rE+P_s(T).$$

The pyroelectric coefficient is the slope of the spontaneous part, $p=dP_s/dT$. Here and below, charge and polarization are referred to the face area at 300 K. This matches a coefficient found from the charge that flows between electrodes on warming, and the slight growth of the faces is then already contained in $p$. If it is constant over the interval, warming changes the polarization by

$$\Delta P=p\,\Delta T,\qquad |\Delta P|=7\times10\ \mu\text{C}/\text{m}^2=70\ \mu\text{C}/\text{m}^2 .$$

Next comes the role of the open circuit. The film is much wider than it is thick, and its two faces carry equal and opposite total charge. Their fields cancel outside, so $D=0$ there. Gauss's law across the top face, with free charge $\sigma$ per area on it, reads

$$0-D=\sigma,\qquad\text{so}\qquad D=-\sigma .$$

Before warming $E=0$, and hence $\sigma=-P_s(T_0)$: free charge on the faces compensates the whole spontaneous polarization. If no charge moves, $\sigma$ keeps this value, and so does $D$. Equating $D$ after and before warming gives

$$\varepsilon_0\varepsilon_rE+P_s(T_0+\Delta T)=P_s(T_0),$$

$$E=-\frac{P_s(T_0+\Delta T)-P_s(T_0)}{\varepsilon_0\varepsilon_r}=-\frac{p\,\Delta T}{\varepsilon_0\varepsilon_r}.$$

The minus sign says that the field opposes the change of polarization. The permittivity in this result is the one at the final temperature. Its drift during warming adds no further term, because the initial field was zero.

With $\varepsilon=\varepsilon_0\varepsilon_r=8.854\times10^{-12}\times9=7.969\times10^{-11}$ F/m,

$$|E|=\frac{7.0\times10^{-5}\ \text{C/m}^2}{7.969\times10^{-11}\ \text{F/m}}=8.78\times10^{5}\ \text{V/m}=8.8\ \text{kV/cm}.$$

The voltage across the film is

$$|V|=|E|\,d=8.78\times10^{5}\ \text{V/m}\times10^{-6}\ \text{m}=0.88\ \text{V}.$$

The field does not depend on the thickness, whereas the voltage is proportional to it.

**Why the permittivity divides the field.** The change $\Delta P$ leaves a bound charge $+\Delta P$ per area on the top face and $-\Delta P$ on the bottom face. Alone, these sheets would produce the field $-\Delta P/\varepsilon_0$, nine times the result above. That field polarizes the crystal in the opposite sense and so removes most of the face charge. The field that remains must be produced by the total polarization change:

$$E=-\frac{\Delta P+\varepsilon_0(\varepsilon_r-1)E}{\varepsilon_0}.$$

Moving the term in $E$ to the left gives $\varepsilon_rE=-\Delta P/\varepsilon_0$, which is the earlier result.

**Finite width.** The same balance shows what the edges do. Let the film be a disc of radius $R=\sqrt{A/\pi}=564\ \mu$m, and take its polarization as uniform. By Coulomb's law, a face with charge density $\sigma_b$ produces at the centre of the film, a distance $z=d/2$ away, the field

$$\frac{\sigma_b}{4\pi\varepsilon_0}\int_0^R\frac{2\pi r\,z\,dr}{(r^2+z^2)^{3/2}}=\frac{\sigma_b}{2\varepsilon_0}\left(1-\frac{z}{\sqrt{z^2+R^2}}\right).$$

The two faces carry opposite charges and lie on opposite sides of the centre, so their fields add. The right-hand side of the balance is thus multiplied by $N=1-\delta$, where $\delta\approx d/(2R)=8.9\times10^{-4}$. Solving for $E$,

$$E=-\frac{N\,\Delta P}{\varepsilon_0[1+N(\varepsilon_r-1)]}\approx-\frac{\Delta P}{\varepsilon_0\varepsilon_r}\left(1-\frac{\delta}{\varepsilon_r}\right).$$

The last form keeps the first order in $\delta$: the numerator falls by the fraction $\delta$, the denominator by $\delta(\varepsilon_r-1)/\varepsilon_r$, and the difference is $\delta/\varepsilon_r$. For bare faces with vacuum on both sides, the field at the centre is lower than the ideal one by 0.01 %; a silicon substrate or a grounded plane under the film roughly doubles this. Direct integration of Coulomb's law, with the induced polarization again taken as uniform and found by iteration, gives the same reduction. Metal electrodes let charge spread along the faces, and the fringing field then lowers the result somewhat more: by about 0.06 % for a disc in vacuum, and by about 0.1 % for a disc on silicon or on an extended bottom electrode.

**The same result in Gaussian units.** There $D=E+4\pi P$, and constant $D$ gives $E=-4\pi\Delta P/\varepsilon_r$. The polarization change is 20.99 statC/cm², so $|E|=4\pi\times20.99/9=29.3$ statV/cm. One statvolt is about 299.8 V, which brings back 8.8 kV/cm.

**How little charge is involved.** Divided by the elementary charge, $|\Delta P|$ corresponds to $4.4\times10^{10}$ charges per cm². Stray ions that settle on the faces in this number, with the right signs, cancel the field completely. The requirement that no charge reach the faces is therefore a demanding one.

Mobile carriers inside the film can screen as well. If carriers of density $n$ are swept out, they leave a fixed charge of density $q_en$, where $q_e$ is the elementary charge. By Gauss's law the field then varies across the film by $q_end/\varepsilon$. This is small compared with $|\Delta P|/\varepsilon$ if

$$n\ll\frac{|\Delta P|}{q_ed}=4.4\times10^{14}\ \text{cm}^{-3}.$$

### (b) A capacitor and a leak

**Capacitive load.** Let a capacitor $C_L$, uncharged at the start, be connected between the electrodes. A uniform field $E$ along $+z$ makes the potential of the top electrode, measured from the bottom one, $V=-Ed$. The capacitor plate joined to the top electrode then carries the charge $C_LV$. The top electrode and this plate form one isolated conductor, so their total charge does not change:

$$A\,\Delta\sigma+C_LV=0 .$$

From $D=-\sigma$ we have $\Delta\sigma=-\Delta D=-(\varepsilon E+\Delta P)$. Inserting this and $V=-Ed$,

$$-A(\varepsilon E+\Delta P)-C_LEd=0,\qquad E=-\frac{\Delta P}{\varepsilon+C_Ld/A}.$$

With the film capacitance $C_f=\varepsilon A/d=79.7$ pF, the ideal field is multiplied by $C_f/(C_f+C_L)$. For $C_L=10$ pF,

$$|E|=8.78\times\frac{79.7}{89.7}\ \text{kV/cm}=7.8\ \text{kV/cm}.$$

A vacuum gap can play the part of the load. Put the film and a gap of width $\varepsilon_0A/C_L=0.885\ \mu$m in series between two shorted plates. The voltages across film and gap are then equal and opposite, as they are around the loop of film and capacitor. A finite-difference solution of Poisson's equation for this stack agrees with the formula to better than one part in $10^8$.

Two limits show what the load does. For $C_L\ll C_f$ the open-circuit field returns. For $C_L\gg C_f$ practically all the pyroelectric charge sits on the load, and the voltage tends to $|\Delta P|A/C_L$, whatever the film's permittivity. At fixed area and fixed load, a thicker film has a smaller capacitance, so its field is reduced more.

**Leakage.** Let the film have resistivity $\rho$. With no external connection, the conduction current and the displacement current through the film must add to zero:

$$\frac{E}{\rho}+\frac{dD}{dt}=0,\qquad \frac{dD}{dt}=\varepsilon\frac{dE}{dt}+p\frac{dT}{dt}.$$

Here $\varepsilon$, $p$ and $\rho$ are treated as constant. Let the temperature rise linearly during a time $t_r$, so that $dT/dt=\Delta T/t_r$. Dividing by $\varepsilon$ and writing $\tau=\rho\varepsilon$,

$$\frac{dE}{dt}+\frac{E}{\tau}=-\frac{p\,\Delta T}{\varepsilon t_r}.$$

Multiplication by $e^{t/\tau}$ turns the left side into the derivative of a product:

$$\frac{d}{dt}\left(Ee^{t/\tau}\right)=-\frac{p\,\Delta T}{\varepsilon t_r}\,e^{t/\tau}.$$

Integrating from $t=0$, where $E=0$, to $t=t_r$ gives

$$E(t_r)\,e^{t_r/\tau}=-\frac{p\,\Delta T}{\varepsilon t_r}\,\tau\left(e^{t_r/\tau}-1\right),$$

$$E(t_r)=-\frac{p\,\Delta T}{\varepsilon}\,\frac{\tau}{t_r}\left(1-e^{-t_r/\tau}\right).$$

The resistivity $10^{14}\ \Omega\,$cm equals $10^{12}\ \Omega\,$m, so $\tau=10^{12}\times7.97\times10^{-11}\ \text{s}=79.7$ s. The digits match those of $C_f$ because $A/d$ happens to be 1 m here.

For a ramp of 1 s, which is short compared with $\tau$, the expansion $1-e^{-x}\approx x-x^2/2$ with $x=t_r/\tau$ gives the factor $1-t_r/(2\tau)=0.994$. The field is 8.7 kV/cm. For a ramp of 100 s, $x=1.25$, the factor is 0.57 and the field is 5.0 kV/cm. For a ramp much longer than $\tau$ the factor tends to $\tau/t_r$. The final field is then set by the heating rate and no longer by the total warming. When the heating stops, the remaining field decays as $e^{-t/\tau}$. A constant $\rho$ is the weakest of the assumptions, since conduction in an insulating film is usually thermally activated. If $10^{14}\ \Omega\,$cm is the value at 300 K and the activation energy is, for example, 0.5 eV, the resistivity falls to about half during the warming, and the field after the 100 s ramp is 3.8 kV/cm instead of 5.0.

A meter of resistance $R$ across the electrodes acts in the same way. The film's own resistance is $\rho d/A=10^{12}\ \Omega$, so a meter of $10^{12}\ \Omega$ doubles the leakage, and a meter of much lower resistance dominates it. The time constant then becomes $RC_f$, if the meter's capacitance is negligible.

### (c) A stress-free coefficient used for a film on silicon

A film on a thick substrate cannot expand freely in its plane. Its in-plane strain follows the substrate, and through the piezoelectric effect this strain adds to the polarization.

Measure strains from the state that the film would reach by free thermal expansion. If the substrate warms by the same $\Delta T$ and is thick enough not to bend, both in-plane strains are then

$$s=m\,\Delta T,\qquad m=\alpha_{\text{substrate}}-\alpha_{\text{film}},$$

where the $\alpha$ are linear expansion coefficients. The strain $s_3$ along the normal is free to adjust. The part of the electric enthalpy per volume that contains $s_3$ or $E$ is, to second order,

$$H=\tfrac12c_{33}s_3^2+2c_{13}s\,s_3-E(2e_{31}s+e_{33}s_3)-\tfrac12\varepsilon_cE^2-p_{\text{free}}\,\Delta T\,E .$$

Here $c_{ij}$ are stiffnesses, $e_{ij}$ piezoelectric constants, $\varepsilon_c$ the permittivity at fixed strain, and $p_{\text{free}}$ the coefficient at zero stress. The factors of 2 come from the two equal in-plane strains. The normal stress is $\partial H/\partial s_3$, and it vanishes because nothing presses on the top face:

$$c_{33}s_3+2c_{13}s-e_{33}E=0,\qquad s_3=\frac{e_{33}E-2c_{13}s}{c_{33}}.$$

The change of displacement is $-\partial H/\partial E$:

$$\Delta D=2e_{31}s+e_{33}s_3+\varepsilon_cE+p_{\text{free}}\,\Delta T .$$

Inserting $s_3$ and $s=m\,\Delta T$, and collecting the terms in $\Delta T$ and in $E$,

$$\Delta D=\left[p_{\text{free}}+2m\left(e_{31}-\frac{e_{33}c_{13}}{c_{33}}\right)\right]\Delta T+\left(\varepsilon_c+\frac{e_{33}^2}{c_{33}}\right)E .$$

The square bracket is the coefficient $p$ of the mounted film, and the round bracket multiplying $E$ is its permittivity $\varepsilon$. With these two quantities the result of part (a) keeps its form.

Rough typical values for AlN are $c_{13}=110$ GPa, $c_{33}=390$ GPa, $e_{31}=-0.60$ C/m² and $e_{33}=1.50$ C/m². For an upper estimate, take an in-plane expansion of $4.2\times10^{-6}$/K for AlN, which is a mean over several hundred kelvin above room temperature, and $2.6\times10^{-6}$/K for silicon, which is its value near 300 K. This pairing overstates the mismatch near 300 K. It gives $m=-1.6\times10^{-6}$/K: on warming, the silicon holds the film back. The added term is

$$2(-1.6\times10^{-6})\left(-0.60-1.50\times\frac{110}{390}\right)\frac{\text{C}}{\text{m}^2\,\text{K}}=+3.3\ \frac{\mu\text{C}}{\text{m}^2\,\text{K}}.$$

This upper estimate is 47 % of 7. Its effect depends on the sign of $p_{\text{free}}$ relative to the axis along which $e_{33}$ is positive, and a magnitude alone does not settle that sign. With the mounted permittivity held at 9, the field is

- $8.78\times(7+3.27)/7=12.9$ kV/cm if $p_{\text{free}}=+7\ \mu\text{C}/(\text{m}^2\,\text{K})$;
- $8.78\times(7-3.27)/7=4.7$ kV/cm if $p_{\text{free}}=-7\ \mu\text{C}/(\text{m}^2\,\text{K})$.

Near 300 K the expansion of AlN is smaller, because it falls with the heat capacity on cooling. With roughly $3\times10^{-6}$/K, $m=-0.4\times10^{-6}$/K and the added term is only about $0.8\ \mu\text{C}/(\text{m}^2\,\text{K})$. The two fields become about 9.8 and 7.8 kV/cm. For warming from 300 to 310 K these are the more realistic values. The term is proportional to a small difference of two expansions, so it is sensitive to both: a change of $0.5\times10^{-6}$/K in either moves it by $1.0\ \mu\text{C}/(\text{m}^2\,\text{K})$, which is more than the term itself.

A coefficient measured on the same kind of film on silicon already contains the substrate term, which must not then be added again.

The permittivity has a similar ambiguity, though a smaller one. The term $e_{33}^2/c_{33}$ amounts to 0.65 in relative permittivity. If 9 is the value at fixed strain, the mounted film has 9.65, and the field for a mounted coefficient of 7 drops to 8.2 kV/cm. If 9 is instead the value at zero stress, the mounted film has a somewhat smaller permittivity, and the field is somewhat higher than 8.8 kV/cm.

## A few cases

Each row changes what is named and keeps the other conditions of part (a).

| Case | Field (kV/cm) |
|---|---:|
| Ideal open circuit | 8.8 |
| 10 pF load | 7.8 |
| Leaky film, 1 s ramp | 8.7 |
| Leaky film, 100 s ramp | 5.0 |
| 9 is the fixed-strain permittivity | 8.2 |
| Stress-free $p=+7$, on silicon, upper estimate of mismatch | 12.9 |
| Stress-free $p=-7$, on silicon, upper estimate of mismatch | 4.7 |
| $\lvert p\rvert=6$, $\varepsilon_r=9.5$ | 7.1 |
| $\lvert p\rvert=8$, $\varepsilon_r=8.5$ | 10.6 |

The last two rows combine the ends of rough ranges for the two inputs. Since the field is proportional to $|p|/\varepsilon_r$, the lowest value joins the small coefficient to the large permittivity, and the highest value does the reverse.

## Reading the estimate for a real film

The values 7 and 9 are rough inputs for an AlN film. The open-circuit assumption fails if the electrodes are joined to a circuit that can carry charge between them. A resistive path between them lets the charge flow away, and if its time constant is much shorter than the warming, the field stays far below 8.8 kV/cm. The 100 s ramp shows a milder case: leakage through the film alone removes 43 % of the ideal field at constant resistivity, and more if the resistivity falls on warming. Where the electrodes do float, it also matters whether the quoted coefficient includes the strain from the substrate. With the rough expansions taken for 300 K, this shifts the field by about a tenth, a figure uncertain by its own size; the table rows for silicon show an upper estimate.

The coefficient also drifts with temperature. As a rough model, let $p$ follow the heat capacity of an Einstein oscillator with a characteristic temperature $\theta=800$ K,

$$p(T)\propto\left[\frac{\theta/2T}{\sinh(\theta/2T)}\right]^2 .$$

Its mean between 300 K and 310 K is then 1.7 % above its value at 300 K. Since $\Delta P=\int p\,dT$, the field rises by the same fraction if 7 is the value at 300 K. This is much less than the spread due to the inputs.

Breakdown is remote. Against a rough breakdown field of 5 MV/cm for a good film, 8.8 kV/cm is about 0.2 %. That comparison relies on the film having started without a field. A bias already present adds to the pyroelectric field with its own sign, and it is the sum that must be compared with the breakdown field.

The figure of 8.8 kV/cm thus follows from the stated inputs and an ideal open circuit. For an AlN film whose coefficient, mounting and leakage are not known, the cases above support a field of the order of 10 kV/cm, provided the electrodes float and the warming is fast compared with the leakage time. The numerical output below lists the values used, except for the edge corrections with electrodes or substrate, the activated-leakage example and the room-temperature expansion of AlN in part (c); its results for silicon are the upper estimates.

## Numbers as computed

```
Pyroelectric coefficient magnitude: 7.0 uC/(m^2 K)
Start temperature: 300 K; warming: 10 K
Relative permittivity: 9.0
Vacuum permittivity: 8.8542e-12 F/m
Film permittivity: 7.9688e-11 F/m
Polarization change: 70.0 uC/m^2
Polarization change: 0.0070 uC/cm^2
Open-circuit field: 8.784 kV/cm
Open-circuit field: 8.784e+05 V/m
Gaussian polarization change: 20.99 statC/cm^2
Gaussian field: 29.30 statV/cm
Film thickness: 1.0 um; area: 1.0 mm^2
Open-circuit voltage: 0.878 V
Equivalent elementary charges: 4.37e+10 cm^-2
Same charge spread through film: 4.37e+14 cm^-3
Rough p range: 6.0 to 8.0 uC/(m^2 K)
Rough permittivity range: 8.5 to 9.5
Field range: 7.1 to 10.6 kV/cm
Disc radius: 564 um
Finite-width change at centre: -0.0099 %
Film capacitance: 79.7 pF
Load capacitance: 10.0 pF
Field with load: 7.80 kV/cm
Rough resistivity: 1.0e+14 ohm cm
Leakage time: 79.7 s
Field after 1 s ramp: 8.73 kV/cm
Field after 100 s ramp: 5.00 kV/cm
Rough c13, c33: 110, 390 GPa
Rough e31, e33: -0.60, 1.50 C/m^2
Rough in-plane expansion, AlN: 4.2 1e-6/K
Rough expansion, silicon: 2.6 1e-6/K
Substrate term in p: 3.27 uC/(m^2 K)
Substrate term relative to p: 47 %
Field if p_free=+7 on silicon: 12.9 kV/cm
Field if p_free=-7 on silicon: 4.7 kV/cm
Piezoelectric part of permittivity: 0.65 (relative)
Field if 9 is the clamped value: 8.19 kV/cm
Assumed Einstein temperature: 800 K
Mean rise of p over the interval: 1.7 %
Rough breakdown field: 5.0 MV/cm
Field relative to breakdown: 0.18 %
```
